# The Noncollinear Dudarev Functional and Its Unitary Invariance, part 2

The Dudarev functional, a Hubbard correction for one atomic shell, is to be extended from collinear to noncollinear spins. The shell has $M=2l+1$ orthonormal orbitals, the same for both spins $s=\uparrow,\downarrow$. Its $2M$-dimensional spinor occupation matrix is $N=\tfrac12(1\otimes\rho+\sum_i\sigma_i\otimes m_i)$, with Pauli matrices $\sigma_i$, spin blocks $n^{ss'}$, $\rho = n^{\uparrow\uparrow} + n^{\downarrow\downarrow}$ and $m_z = n^{\uparrow\uparrow} - n^{\downarrow\downarrow}$. Also $n=\mathrm{Tr}\,N$, $\mu_i=\mathrm{Tr}\,m_i$, $\mu^2=\sum_i\mu_i^2$, and

$$ \mathrm{Tr}\,N^2 = \sum_s\mathrm{Tr}(n^{ss})^2 + 2\,\mathrm{Tr}[n^{\uparrow\downarrow}n^{\downarrow\uparrow}] = \frac12 \mathrm{Tr}\Big[\rho^2+\sum_i m_i^2\Big] . $$

A collinear state has $n^{\uparrow\downarrow}=0$; its blocks $n^s=n^{ss}$ have traces $n_s$ and eigenvalues $n_{ms}$. There the correction and the double counting are

$$ E_{\rm int} - E_{\rm dc} = \frac{U-J}{2} \sum_s \mathrm{Tr}\big[ n^s - (n^s)^2 \big] , $$

$$ E_{\rm dc} = \frac{U}{2} n(n-1) - \frac{J}{2} \sum_s n_s (n_s-1) . $$

Invariance under spin rotations replaces $m_z^2$ by $\sum_i m_i^2$ and gives, up to second degree, the unique extension

$$ E[N] = \frac{U_{\rm eff}}{2}\mathrm{Tr}[N-N^2], \qquad U_{\rm eff}=U-J . $$

It is unchanged by every unitary mixing $W$ of the $2M$ spin-orbitals; $W=1\otimes v$ mixes orbitals only. An opening symmetry argument had postulated this full invariance. The potential is $V = U_{\rm eff}\big(\tfrac12-N\big)$. The truncated energy $E_{\rm tr}$ keeps only the diagonal spin blocks.

The second derivation starts from the interaction

$$ \hat H = \frac12\Big(U-\frac J2\Big)(\hat n^2-\hat n) - J\Big(\hat{\mathbf S}^2-\frac34\hat n\Big) , $$

where $a^\dagger_p$ creates an electron in spin-orbital $p$, $\hat n=\sum_p a^\dagger_pa_p$, and $\hat S_i=\sum_{pq}(\tfrac12\sigma_i\otimes1)_{pq}\,a^\dagger_pa_q$ is the total spin in units of $\hbar$. A triplet pair costs $U-J$, a singlet pair $U+J$. Two electrons in one orbital therefore cost $U+J$, where the collinear model assigns $U$.

The model d shell has $U=0.40$ Ry, $J=0.06$ Ry, $U_{\rm eff}=0.34$ Ry, and occupations 0.98, 0.96, 0.96, 0.94, 0.94 for spin up and 0.10, 0.20, 0.20, 0.35, 0.35 for spin down, in the same orbital order; $E=0.1826$ Ry. In the tabulated numbers its spins, with $m_z=m$ at first, are turned by the listed angle about the $y$ axis; the excess is $E_{\rm tr}-E$.

### The mean-field average

For two one-body operators $\hat A=\sum_{pr}A_{pr}a^\dagger_pa_r$ and $\hat B=\sum_{qs}B_{qs}a^\dagger_qa_s$, the rule $a_ra^\dagger_q=\delta_{rq}-a^\dagger_qa_r$ gives

$$ \hat A\hat B = \sum_{ps}(AB)_{ps}\,a^\dagger_pa_s + \sum_{prqs}A_{pr}B_{qs}\,a^\dagger_pa^\dagger_qa_sa_r . $$

The sign in the last sum comes from exchanging $a_r$ and $a_s$. When $\hat A=\hat B=\hat n$, the first sum is $\hat n$. When $\hat A=\hat B=\hat S_i$, summed over $i$, it is $\tfrac34\hat n$, since $\sum_i(\sigma_i/2)^2=\tfrac34$. The subtractions in $\hat H$ remove these one-body parts and leave the pair terms.

In the mean-field approximation the state is a Slater determinant or a grand-canonical thermal state of independent electrons. With $N_{ab}=\langle a^\dagger_ba_a\rangle$, Wick's theorem then gives

$$ \langle a^\dagger_pa^\dagger_qa_sa_r\rangle = N_{rp}N_{sq}-N_{sp}N_{rq} . $$

Inserted in the pair term, the two products become traces:

$$ \sum_{prqs}A_{pr}B_{qs}\langle a^\dagger_pa^\dagger_qa_sa_r\rangle = \mathrm{Tr}[AN]\,\mathrm{Tr}[BN]-\mathrm{Tr}[ANBN] . $$

The first trace product is the direct part, and the last trace is the exchange part. For the number operator this means

$$ \langle\hat n^2-\hat n\rangle = n^2-\mathrm{Tr}\,N^2, $$

where $n^2$ on the right is the square of the mean number. For the spin,

$$ \Big\langle\hat{\mathbf S}^2-\frac34\hat n\Big\rangle = \frac14\Big\{\mu^2-\sum_i\mathrm{Tr}[\sigma_iN\sigma_iN]\Big\} , $$

with $\sigma_i$ short for $\sigma_i\otimes1$.

The spin exchange sum follows from two identities. Each Pauli matrix squares to 1, so $\sum_i\sigma_i\sigma_i=3$. In $\sum_i\sigma_i\sigma_j\sigma_i$ the term $i=j$ gives $+\sigma_j$, and each of the two others gives $-\sigma_j$ because different Pauli matrices anticommute. The total is $-\sigma_j$. Hence

$$ \sum_i\sigma_iN\sigma_i = \frac12\Big(3\cdot1\otimes\rho-\sum_j\sigma_j\otimes m_j\Big) = 2\cdot1\otimes\rho-N , $$

where the last step used $\tfrac12\sum_j\sigma_j\otimes m_j=N-\tfrac12\,1\otimes\rho$. Multiplying by $N$ and taking the trace, with $\mathrm{Tr}[(1\otimes\rho)N]=\mathrm{Tr}\,\rho^2$, gives

$$ \sum_i\mathrm{Tr}[\sigma_iN\sigma_iN] = 2\,\mathrm{Tr}\,\rho^2-\mathrm{Tr}\,N^2 . $$

The mean-field energy is therefore

$$ E_{\rm mf} = \frac12\Big(U-\frac J2\Big)(n^2-\mathrm{Tr}\,N^2) - \frac J4\big(\mu^2-2\,\mathrm{Tr}\,\rho^2+\mathrm{Tr}\,N^2\big) . $$

The coefficient of $\mathrm{Tr}\,N^2$ is $-\tfrac U2+\tfrac J4-\tfrac J4=-\tfrac U2$. Collecting terms,

$$ E_{\rm mf} = \Big(\frac U2-\frac J4\Big)n^2-\frac J4\mu^2-\frac U2\mathrm{Tr}\,N^2+\frac J2\mathrm{Tr}\,\rho^2 . $$

### Double counting without a preferred axis

The collinear double counting contains $n_\uparrow^2+n_\downarrow^2=\tfrac12(n^2+\mu_z^2)$. Spin invariance replaces $\mu_z^2$ by $\mu^2$, by the same reasoning that replaced $m_z^2$ by $\sum_im_i^2$. Thus

$$ E_{\rm dc} = \frac U2n(n-1)-\frac J2\Big[\frac12(n^2+\mu^2)-n\Big] . $$

Its terms in $n^2$ and $\mu^2$ have the coefficients $\tfrac U2-\tfrac J4$ and $-\tfrac J4$. These are the coefficients in $E_{\rm mf}$, and they cancel. The linear part of $E_{\rm dc}$ is $-\tfrac12(U-J)n$. The difference is

$$ E_{\rm mf}-E_{\rm dc} = \frac{U-J}2\mathrm{Tr}\,N-\frac U2\mathrm{Tr}\,N^2+\frac J2\mathrm{Tr}\,\rho^2 . $$

Writing $-\tfrac U2=-\tfrac{U-J}2-\tfrac J2$ separates the Dudarev form:

$$ E_{\rm mf}-E_{\rm dc} = E[N]+E_J, \qquad E_J=\frac J2\big(\mathrm{Tr}\,\rho^2-\mathrm{Tr}\,N^2\big) . $$

The second derivation reaches the noncollinear Dudarev functional when $E_J$ is omitted. For $J=0$ no omission is needed. The numerical check evaluates $\hat H$ directly in the many-electron space of three orbitals, for a thermal state with spin-flip occupations, and confirms the identity including $E_J$.

The cancellation of $\mu^2$ has a physical consequence. The exchange energy $-\tfrac J4\mu^2$, which favors a large total moment, belongs to the part already assigned to the underlying density functional. In $E[N]$ the parameter $J$ survives only through $U_{\rm eff}$.

### The meaning of the omitted term

In spin blocks, $\mathrm{Tr}\,\rho^2=\sum_s\mathrm{Tr}(n^{ss})^2+2\,\mathrm{Tr}[n^{\uparrow\uparrow}n^{\downarrow\downarrow}]$. Subtracting the block form of $\mathrm{Tr}\,N^2$ gives

$$ E_J = J\,\mathrm{Tr}\big[n^{\uparrow\uparrow}n^{\downarrow\downarrow}-n^{\uparrow\downarrow}n^{\downarrow\uparrow}\big] . $$

For a collinear state whose two blocks are diagonal in the same orbitals this is $J\sum_mn_{m\uparrow}n_{m\downarrow}$. It is the additional cost $J$ of two electrons in one orbital, found above from the pair energies. It vanishes for a collinear state with one spin direction empty. It need not be small when both spins occupy the same orbitals: in the model d shell of the first derivation it is $0.0684$ Ry, compared with $E=0.1826$ Ry.

The term $E_J$ is unchanged by a spin rotation, which fixes $\rho$ and $\mathrm{Tr}\,N^2$. It is also unchanged by orbital mixing, which sends $\rho$ to $v\rho v^\dagger$. A unitary matrix that entangles spin and orbit, however, can change $\mathrm{Tr}\,\rho^2$. The invariance of $E[N]$ under all mixings of the $2M$ spin-orbitals is therefore a property of the simplified functional. For $M\ge2$ the interaction $\hat H$ with $J\ne0$ does not share it. For a single orbital every such mixing is a spin rotation times a phase, and the distinction disappears.

### Four electrons with the same eigenvalues

The filled $j=3/2$ states of a d shell make the distinction concrete. For $l=2$ the operator $\mathbf L\cdot\mathbf S$ has the eigenvalue $-\tfrac32$ on the four states with $j=3/2$ and $1$ on the six states with $j=5/2$, in units of $\hbar^2$. The matrix equal to 1 on the first group and 0 on the second is

$$ N = \frac25\,(1-\mathbf L\cdot\mathbf S) . $$

Compare it with four electrons of parallel spin in four orbitals. Both matrices have four eigenvalues 1 and six eigenvalues 0, so some unitary $W$ connects them. The functional $E[N]$ is zero for both.

The spin-up diagonal of $\mathbf L\cdot\mathbf S$ is $m/2$, which gives the occupations $(2-m)/5$. From $m=2$ to $m=-2$ they are 0, 0.2, 0.4, 0.6 and 0.8. For spin down the sign of $m$ is reversed, so the same numbers occur in the opposite order. Their squares sum to 1.2 for each spin. The diagonal spin blocks have no other elements, because $L_zS_z$ is the only part of $\mathbf L\cdot\mathbf S$ that conserves spin and it is diagonal in $m$. With $U_{\rm eff}=0.34$ Ry, the truncated functional gives

$$ E_{\rm tr} = \frac{0.34}2(4-2.4)\ \text{Ry} = 0.272\ \text{Ry} = 3.70\ \text{eV} . $$

It gives zero for the parallel spins when they lie along the quantization axis. This filled set has no total moment, since $\mathbf L\cdot\mathbf S$ contributes $\mu_i\propto\mathrm{Tr}\,L_i=0$. The spin-flip blocks are nevertheless essential. They carry the $x$ and $y$ parts of the correlation between spin direction and orbital, while the diagonal blocks carry the $z$ part. A vanishing moment is no reason to drop them.

For the omitted term, the spin trace of $\mathbf L\cdot\mathbf S$ vanishes, so $\rho=\tfrac45$ times the unit matrix and $\mathrm{Tr}\,\rho^2=5\times0.64=3.2$. With $J=0.06$ Ry,

$$ E_J = \frac{0.06}2(3.2-4)\ \text{Ry} = -0.024\ \text{Ry} . $$

For the parallel spins $\mathrm{Tr}\,\rho^2=\mathrm{Tr}\,N^2=4$ and $E_J=0$. The two states are equal in $E[N]$ and different in $E_J$. The negative sign does not make the $j=3/2$ set the lower one in total interaction energy, since the double counting also differs: it contains $\mu^2$, which is zero for one state and not for the other.

### Spin-orbit coupling

The invariance belongs to the correction, not to the total energy. A spin-orbit energy proportional to $\langle\mathbf L\cdot\mathbf S\rangle$ ties spin to the orbitals and can change when spin alone is turned. For the filled $j=3/2$ set, $\langle\mathbf L\cdot\mathbf S\rangle=4\times(-\tfrac32)=-6$ in units of $\hbar^2$.

Its three parts can be found separately. The unit matrix in $N$ contributes nothing to $\mathrm{Tr}[L_iS_iN]$, because $L_i$ is traceless. The remaining part contains $\mathrm{Tr}\,L_i^2=10$ for the orbitals and $\mathrm{Tr}\,S_i^2=\tfrac12$ for the spin, while the cross terms vanish. Thus

$$ \langle L_iS_i\rangle = -\frac25\times10\times\frac12=-2 $$

for each $i$. A spin rotation by $180^\circ$ about $y$ reverses the $x$ and $z$ parts and keeps the $y$ part, so the sum becomes $2-2+2=2$. The energy $E[N]$ is zero before and after. If every other term of the energy is also unchanged by a spin rotation, so is the total, and there is no magnetic anisotropy. An anisotropy found with this functional therefore originates in other terms, such as spin-orbit coupling. The correction can still change its size. The self-consistent spinors respond to $V$, and with spin-orbit coupling the matrices $N$ for two directions of the moment need not have the same eigenvalues, so $E[N]$ itself can differ between them.

### What the two derivations assume

The first derivation takes the collinear functional as given. It adds invariance under spin rotations and the restriction to second degree. Within these assumptions the extension is unique and nothing is dropped. Invariance under orbital mixing and under spin-orbital mixing is not imposed. It is inherited from the collinear form once $m_z^2$ has become $\sum_im_i^2$. The derivation cannot say whether the collinear functional describes an interaction well, since any approximation made there is carried along.

The second derivation assumes a definite interaction that does not distinguish the orbitals, a state for which Wick's theorem holds, and the fully localized double counting. It yields more than $E[N]$, and the Dudarev form requires the further step of dropping $E_J$. The term is proportional to $J$, but a small $J$ does not make it small beside $E[N]$: for one doubly filled orbital with all others empty, $E[N]=0$ while $E_J=J$. An interaction whose pair energies depend on the shapes of the orbitals lies outside this model, and so do correlations beyond mean field.

The two routes agree on the extra term as well. In a collinear state $E_J$ equals

$$ J\,\mathrm{Tr}[n^\uparrow n^\downarrow] = \frac J4\mathrm{Tr}[\rho^2-m_z^2], $$

where the products of $\rho$ with $m_z$ cancel under the trace. Applying the first method, which replaces $m_z^2$ by $\sum_im_i^2$, and using $\sum_i\mathrm{Tr}\,m_i^2=2\,\mathrm{Tr}\,N^2-\mathrm{Tr}\,\rho^2$, gives

$$ \frac J4\big(2\,\mathrm{Tr}\,\rho^2-2\,\mathrm{Tr}\,N^2\big) = \frac J2\big(\mathrm{Tr}\,\rho^2-\mathrm{Tr}\,N^2\big) . $$

This is the term found from the interaction. For polynomials of degree at most two, a collinear functional has a spin-invariant continuation to noncollinear states only if it is even in $m_z$, and that continuation is then unique. The functional considered here is even in $m_z$ whether or not $E_J$ is kept. The interaction shows which collinear functional one starts from. The symmetry argument at the opening makes the strongest symmetry assumption, invariance under all mixings of the spin-orbitals, and for $M\ge2$ that assumption excludes $E_J$ from the outset.

## Numbers as computed

```
U = 0.40 Ry, J = 0.06 Ry, Ueff = 0.34 Ry
spin-up occupations: 0.98 0.96 0.96 0.94 0.94
spin-down occupations: 0.10 0.20 0.20 0.35 0.35
electrons in shell = 5.98, moment = 3.58 mu_B
pair energy = 5.589442 Ry
double counting = 5.406828 Ry
Tr m^2 = 2.6258
angle (deg) | E full (Ry) | E truncated (Ry) | excess (Ry)
  0 | 0.182614 | 0.182614 | 0.000000
 30 | 0.182614 | 0.238412 | 0.055798
 45 | 0.182614 | 0.294211 | 0.111596
 60 | 0.182614 | 0.350009 | 0.167395
 90 | 0.182614 | 0.405807 | 0.223193
excess at 90 deg = 3.037 eV
false dE/dtheta at 45 deg = 0.223193 Ry/rad
First orbital, moment at 90 deg:
  V spin-diagonal = -0.0136 Ry
  V spin-flip = -0.1496 Ry
  V levels, full = -0.1632, 0.1360 Ry
  V levels, truncated = -0.0136, -0.0136 Ry
Four electrons: filled j=3/2 | parallel spins
  E full = 0.0000 | 0.0000 Ry
  E truncated = 0.2720 | 0.0000 Ry
  omitted J term = -0.0240 | 0.0000 Ry
  j=3/2 truncated energy = 3.701 eV
  j=3/2 up occupations, m=2..-2: 0.00 0.20 0.40 0.60 0.80
  <L.S> before 180 deg spin turn = -6.000 hbar^2
  <L.S> after 180 deg spin turn = 2.000 hbar^2
Two-orbital count of spin-invariant forms (total, collinear rank):
  quadratic: 20, 20
  linear: 4, 4
Random spinors: full energy = 0.183310 Ry
  full energy changes by less than 1e-12 Ry: True
  largest truncated change = 0.003300 Ry
```
